# Does reversing interfacial antisymmetric exchange turn a skyrmion into an antiskyrmion?: verification in Python

```python
"""
Result under test: reversing interfacial antisymmetric exchange D reverses the
radial in-plane spins of a skyrmion at fixed core polarity, and leaves its
topological charge Q unchanged. Reversing only one of its two Cartesian parts
(Dx, Dy) gives an antiskyrmion instead.

m: unit magnetization; theta: polar angle; N: vorticity; gamma: helicity;
p: core polarity (+1 up, -1 down); Q = integral m.(dx m x dy m)/(4 pi).
Energy density: A |grad m|^2 + K (1-mz^2)
 + Dx (mz dx mx - mx dx mz) + Dy (mz dy my - my dy mz).
Internal units: nm and MJ/m^3, so A is in pJ/m, D in mJ/m^2, energy in 1e-21 J.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import minimize
from scipy.special import j0, j1

# Model values for ultrathin cobalt on platinum; MS is low for cobalt
A, D, K_UNIAXIAL, MS, THICK = 15.0, 3.0, 0.8, 0.58, 0.6
TEMPERATURE, ATOM_SPACING = 300.0, 0.25
STRAY = 0.5 * const.mu_0 * (MS * 1e6) ** 2 / 1e6
K = K_UNIAXIAL - STRAY
EV = 1e-21 / const.e
KT = const.k * TEMPERATURE / const.e
WALL = np.sqrt(A / K)
D_CRITICAL = 4 * np.sqrt(A * K) / np.pi


def profile(r, radius, width):
    """Core-down trial profile and its radial derivative."""
    s, q = np.sinh(radius / width), np.sinh(r / width)
    theta = 2 * np.arctan2(s, q)
    slope = -2 * s * np.cosh(r / width) / (width * (q * q + s * s))
    return theta, slope


def texture(x, y, radius, width, vorticity, helicity, polarity=-1):
    theta, _ = profile(np.hypot(x, y), radius, width)
    angle = vorticity * np.arctan2(y, x) + helicity
    return np.array([np.sin(theta) * np.cos(angle),
                     np.sin(theta) * np.sin(angle),
                     -polarity * np.cos(theta)])


def topological_charge(m):
    """Sum of signed solid angles of lattice triangles, periodic edges."""
    right, up = np.roll(m, -1, 1), np.roll(m, -1, 2)
    diagonal = np.roll(right, -1, 2)
    total = 0.0
    for a, b, c in ((m, right, diagonal), (m, diagonal, up)):
        triple = np.sum(a * np.cross(b, c, axis=0), axis=0)
        denominator = 1 + np.sum(a * b + b * c + c * a, axis=0)
        total += np.sum(2 * np.arctan2(triple, denominator))
    return total / (4 * np.pi)


# Antisymmetric exchange from Cartesian derivatives versus the radial formula
step = 0.25
axis = (np.arange(320) - 159.5) * step
X, Y = np.meshgrid(axis, axis, indexing="ij")
r_test = np.linspace(1e-5, 60, 6001)
th, dth = profile(r_test, 7.0, 4.0)
I_test = trapezoid(r_test * dth + np.sin(th) * np.cos(th), r_test)
for polarity in (-1, 1):
    for vorticity in (-1, 1):
        for helicity in (0.0, 1.0, np.pi):
            m = texture(X, Y, 7.0, 4.0, vorticity, helicity, polarity)
            mx_x = np.gradient(m[0], step, axis=0)
            my_y = np.gradient(m[1], step, axis=1)
            mz_x, mz_y = np.gradient(m[2], step)
            density = m[2] * (mx_x + my_y) - m[0] * mz_x - m[1] * mz_y
            direct = density.sum() * step**2
            formula = (-polarity * 2 * np.pi * np.cos(helicity) * I_test
                       if vorticity == 1 else 0.0)
            assert abs(direct - formula) < 0.005 * 2 * np.pi * abs(I_test)
            assert abs(topological_charge(m) - polarity * vorticity) < 1e-6

# Radial energies and nonlocal magnetostatic correction
r = np.linspace(0.01, 60, 1501)
k = np.linspace(1e-4, 3, 400)
J0, J1 = j0(np.outer(k, r)), j1(np.outer(k, r))
thin_factor = -np.expm1(-k * THICK) / (k * THICK)


def radial_terms(theta, slope):
    s, c = np.sin(theta), np.cos(theta)
    exchange = A * trapezoid((slope**2 + s**2 / r**2) * r, r)
    chiral = D * trapezoid(r * slope + s * c, r)
    anisotropy = K * trapezoid(s**2 * r, r)
    return 2 * np.pi * THICK * EV * np.array([exchange, chiral, anisotropy])


def stray_terms(theta):
    """Volume-charge energy at gamma=0, and surface nonlocal correction."""
    volume = 2 * np.pi * trapezoid(J1 * (np.sin(theta) * r), r, axis=1)
    surface = 2 * np.pi * trapezoid(J0 * ((np.cos(theta) - 1) * r), r, axis=1)
    weight = STRAY * THICK * EV * (1 - thin_factor) * k / (2 * np.pi)
    return trapezoid(weight * volume**2, k), -trapezoid(weight * surface**2, k)


def trial_energy(parameters, with_stray):
    radius, width = parameters
    if not (0.5 < radius < 30 and 1 < width < 15):
        return 1e3
    theta, slope = profile(r, radius, width)
    energy = radial_terms(theta, slope).sum()
    return energy + (sum(stray_terms(theta)) if with_stray else 0.0)


trial = minimize(trial_energy, [7, 5], args=(False,), method="Nelder-Mead")
trial_stray = minimize(trial_energy, trial.x, args=(True,), method="Nelder-Mead")
assert trial.success and trial_stray.success


def radial_equation(rr, state):
    theta, slope = state
    return np.vstack([slope, -slope / rr + np.sin(2 * theta) / (2 * rr**2)
                      - D * np.sin(theta)**2 / (A * rr)
                      + K * np.sin(2 * theta) / (2 * A)])


def radial_boundary(left, right):
    return np.array([left[0] - np.pi - r[0] * left[1], right[0]])


solution = solve_bvp(radial_equation, radial_boundary, r[::3],
                     np.vstack(profile(r[::3], *trial.x)), tol=1e-6,
                     max_nodes=50000)
assert solution.success
theta_eq, slope_eq = solution.sol(r)
assert np.all(np.diff(theta_eq) < 1e-7)
radius_eq = np.interp(np.pi / 2, theta_eq[::-1], r[::-1])
E_ex, E_D, E_K = radial_terms(theta_eq, slope_eq)
E_radial = E_ex + E_D + E_K
I_eq = trapezoid(r * slope_eq + np.sin(theta_eq) * np.cos(theta_eq), r)
I_parts = -trapezoid(theta_eq - np.sin(2 * theta_eq) / 2, r)
# The omitted disk below the first radius limits this comparison
assert abs(I_eq / I_parts - 1) < 3e-3 and I_eq < 0
assert abs(E_D + 2 * E_K) < 2e-3 * abs(E_D)
assert abs(trial.fun / E_radial - 1) < 0.03

# Two-dimensional energy minimization without an imposed radial direction
n, h = 60, 1.0
axis = (np.arange(n) - (n - 1) / 2) * h
X, Y = np.meshgrid(axis, axis, indexing="ij")
RHO = np.hypot(X, Y)


def energy_gradient(m, dx, dy):
    energy = K * np.sum(1 - m[2]**2)
    gradient = np.zeros_like(m)
    gradient[2] = -2 * K * m[2]
    for ax, comp, d in ((1, 0, dx), (2, 1, dy)):
        after, before = np.roll(m, -1, ax), np.roll(m, 1, ax)
        energy += A / h**2 * np.sum((after - m)**2)
        energy += d / h * np.sum(m[2] * after[comp] - m[comp] * after[2])
        gradient += 2 * A / h**2 * (2 * m - after - before)
        gradient[comp] += d / h * (before[2] - after[2])
        gradient[2] += d / h * (after[comp] - before[comp])
    return energy, gradient


def relax(start, dx, dy):
    m = start.copy()
    for _ in range(1500):
        m -= 0.1 * h**2 / A * energy_gradient(m, dx, dy)[1]
        m /= np.linalg.norm(m, axis=0)

    def objective(flat):
        v = flat.reshape(m.shape)
        length = np.linalg.norm(v, axis=0)
        unit = v / length
        energy, g = energy_gradient(unit, dx, dy)
        g = (g - unit * np.sum(unit * g, axis=0)) / length
        return energy, g.ravel()

    result = minimize(objective, m.ravel(), jac=True, method="L-BFGS-B",
                      options=dict(maxiter=4000, maxfun=5000,
                                   ftol=1e-13, gtol=1e-4))
    assert np.max(np.abs(objective(result.x)[1])) < 1e-2
    m = result.x.reshape(m.shape)
    m = m / np.linalg.norm(m, axis=0)
    return m, result.fun * THICK * h**2 * EV


def radial_direction(m):
    near = RHO < 20
    projection = (m[0] * X + m[1] * Y) / RHO
    return projection[near].sum() / np.hypot(m[0], m[1])[near].sum()


def drive_integral(m):
    """Integral of the y component of (dx m) cross m, in nm."""
    difference = (np.roll(m, -1, 1) - np.roll(m, 1, 1)) / (2 * h)
    return h**2 * np.sum(difference[2] * m[0] - difference[0] * m[2])


# Energy and charge under spin maps, for a texture with no symmetry
rng = np.random.default_rng(4)
rough = texture(X, Y, 8, 5, 1, 0.7) + 0.1 * rng.normal(size=(3, n, n))
rough /= np.linalg.norm(rough, axis=0)
e_rough, q_rough = energy_gradient(rough, D, D)[0], topological_charge(rough)
assert abs(q_rough + 1) < 1e-6
for sx in (-1, 1):
    for sy in (-1, 1):
        mapped = rough * np.array([sx, sy, 1])[:, None, None]
        assert abs(energy_gradient(mapped, sx * D, sy * D)[0] - e_rough) < 1e-7
        assert abs(topological_charge(mapped) - sx * sy * q_rough) < 1e-6

bloch = texture(X, Y, 12, 5, 1, np.pi / 2)
anti_start = texture(X, Y, 12, 5, -1, np.pi / 2)
plus, E_plus = relax(bloch, D, D)
minus, E_minus = relax(bloch, -D, -D)
anti, E_anti = relax(anti_start, D, -D)
other, E_other = relax(anti_start, D, D)
Q_plus, Q_minus, Q_anti, Q_other = map(topological_charge,
                                       (plus, minus, anti, other))
rad_plus, rad_minus = radial_direction(plus), radial_direction(minus)
F_plus, F_minus, F_anti = map(drive_integral, (plus, minus, anti))
assert abs(Q_plus + 1) < 1e-6 and abs(Q_minus + 1) < 1e-6
assert rad_plus > 0.95 and rad_minus < -0.95
assert plus[2].min() < -0.8 and minus[2].min() < -0.8
assert abs(E_plus - E_minus) < 1e-3 and abs(E_plus - E_anti) < 1e-3
assert abs(Q_anti - 1) < 1e-6
# Finite cells and periodic images limit agreement with the radial solution
assert abs(E_plus / E_radial - 1) < 0.04
assert abs(F_plus / (-np.pi * I_eq) - 1) < 0.04
assert abs(F_plus + F_minus) < 0.01 * abs(F_plus)
assert abs(F_anti - F_plus) < 0.01 * abs(F_plus)
assert abs(Q_other) < 0.5 or E_other > E_plus

# Magnetostatic symmetry from an explicit sum over point dipoles
sites = np.array([(i, j, l) for i in range(10) for j in range(10)
                  for l in range(3)], dtype=float)
separation = sites[:, None] - sites[None, :]
distance = np.linalg.norm(separation, axis=2)
np.fill_diagonal(distance, np.inf)


def dipole_energy(m):
    left = np.einsum("ia,ija->ij", m, separation)
    right = np.einsum("ja,ija->ij", m, separation)
    return 0.5 * np.sum((m @ m.T) / distance**3 - 3 * left * right / distance**5)


rotation = np.array([-1, -1, 1])
uniform = np.repeat(rng.normal(size=(100, 3)), 3, axis=0)
uniform /= np.linalg.norm(uniform, axis=1)[:, None]
varying = rng.normal(size=(300, 3))
varying /= np.linalg.norm(varying, axis=1)[:, None]
assert abs(dipole_energy(uniform) - dipole_energy(uniform * rotation)) < 1e-9
assert abs(dipole_energy(varying) - dipole_energy(varying * rotation)) > 1e-3

# Film charge factors from a finite-difference Poisson equation (wave number 1)
dz, count, half, film = 0.004, 8001, 150, 1.2
bands = np.zeros((3, count))
bands[0, 1:] = bands[2, :-1] = -1 / dz**2
bands[1] = 2 / dz**2 + 1
surface_charge, volume_charge = np.zeros(count), np.zeros(count)
middle = count // 2
surface_charge[middle - half], surface_charge[middle + half] = -1 / dz, 1 / dz
volume_charge[middle - half:middle + half + 1] = 1
volume_charge[[middle - half, middle + half]] = 0.5
factor = -np.expm1(-film) / film
for charge, expected in ((surface_charge, factor), (volume_charge, 1 - factor)):
    potential = solve_banded((1, 1), bands, charge)
    assert abs(np.sum(charge * potential) * dz / film - expected) < 1e-4

# Sizes of neglected effects
E_volume, E_surface = stray_terms(theta_eq)
assert abs(E_D) > 2 * E_volume
gamma = np.linspace(-np.pi, np.pi, 20001)
helicity_energy = E_D * np.cos(gamma) + E_volume * np.cos(gamma)**2
assert abs(gamma[np.argmin(helicity_energy)]) < 1e-3
weight = np.exp(-(helicity_energy - helicity_energy.min()) / KT)
rms = np.sqrt(trapezoid(gamma**2 * weight, gamma) / trapezoid(weight, gamma))
small_angle = np.sqrt(KT / (abs(E_D) - 2 * E_volume))
assert abs(rms / small_angle - 1) < 0.05


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (model of cobalt on platinum, low magnetization)")
show("exchange stiffness A", A, "pJ/m", 1)
show("magnitude of D", D, "mJ/m^2", 1)
show("uniaxial anisotropy", K_UNIAXIAL, "MJ/m^3")
show("saturation magnetization", MS, "MA/m", 2)
show("film thickness", THICK, "nm", 1)
show("temperature", TEMPERATURE, "K", 0)
print("RADIAL EQUILIBRIUM, core down, D positive")
show("local stray-field anisotropy", STRAY, "MJ/m^3")
show("effective anisotropy K", K, "MJ/m^3")
show("wall length sqrt(A/K)", WALL, "nm")
show("critical D for zero wall energy", D_CRITICAL, "mJ/m^2")
show("skyrmion radius at mz=0", radius_eq, "nm")
show("profile integral I", I_eq, "nm")
show("exchange energy", E_ex, "eV")
show("antisymmetric exchange energy", E_D, "eV")
show("anisotropy energy", E_K, "eV")
show("total energy above uniform state", E_radial, "eV")
show("energy with wrong radial direction, same profile",
     E_ex - E_D + E_K, "eV")
print("TWO-DIMENSIONAL MINIMIZATION")
show("cell size", h, "nm", 1)
show("box side", n * h, "nm", 0)
for name, energy, q in (("D>0", E_plus, Q_plus), ("D<0", E_minus, Q_minus),
                        ("Dx>0, Dy<0, antiskyrmion start", E_anti, Q_anti),
                        ("Dx=Dy>0, antiskyrmion start", E_other, Q_other)):
    print(f"{name}: energy {energy:.4f} eV, Q {round(q):+d}")
show("mean outward direction, D>0", rad_plus)
show("mean outward direction, D<0", rad_minus)
show("drive integral, D>0", F_plus, "nm", 2)
show("drive integral, D<0", F_minus, "nm", 2)
show("drive integral, antiskyrmion Dx>0, Dy<0", F_anti, "nm", 2)
print("NEGLECTED EFFECTS")
show("volume-charge energy", 1000 * E_volume, "meV", 1)
show("surface nonlocal energy correction", 1000 * E_surface, "meV", 1)
show("trial radius without nonlocal stray field", trial.x[0], "nm")
show("trial radius with nonlocal stray field", trial_stray.x[0], "nm")
show("D below which Neel tilts, frozen profile",
     D * 2 * E_volume / abs(E_D), "mJ/m^2")
show("thermal energy", 1000 * KT, "meV", 1)
show("rms thermal helicity angle, uniform rotation only", np.degrees(rms), "degrees", 1)
show("atomic spacing used for estimate", ATOM_SPACING, "nm", 2)
show("atomic discreteness (spacing/wall length)^2/12",
     100 * (ATOM_SPACING / WALL)**2 / 12, "percent", 3)
print("all tests passed")
```

Output:

```
INPUTS (model of cobalt on platinum, low magnetization)
exchange stiffness A: 15.0 pJ/m
magnitude of D: 3.0 mJ/m^2
uniaxial anisotropy: 0.800 MJ/m^3
saturation magnetization: 0.58 MA/m
film thickness: 0.6 nm
temperature: 300 K
RADIAL EQUILIBRIUM, core down, D positive
local stray-field anisotropy: 0.211 MJ/m^3
effective anisotropy K: 0.589 MJ/m^3
wall length sqrt(A/K): 5.048 nm
critical D for zero wall energy: 3.783 mJ/m^2
skyrmion radius at mz=0: 7.320 nm
profile integral I: -23.400 nm
exchange energy: 1.778 eV
antisymmetric exchange energy: -1.652 eV
anisotropy energy: 0.826 eV
total energy above uniform state: 0.953 eV
energy with wrong radial direction, same profile: 4.256 eV
TWO-DIMENSIONAL MINIMIZATION
cell size: 1.0 nm
box side: 60 nm
D>0: energy 0.9558 eV, Q -1
D<0: energy 0.9558 eV, Q -1
Dx>0, Dy<0, antiskyrmion start: energy 0.9558 eV, Q +1
Dx=Dy>0, antiskyrmion start: energy 0.0000 eV, Q +0
mean outward direction, D>0: 1.000
mean outward direction, D<0: -1.000
drive integral, D>0: 72.43 nm
drive integral, D<0: -72.43 nm
drive integral, antiskyrmion Dx>0, Dy<0: 72.43 nm
NEGLECTED EFFECTS
volume-charge energy: 16.2 meV
surface nonlocal energy correction: -17.7 meV
trial radius without nonlocal stray field: 7.327 nm
trial radius with nonlocal stray field: 7.555 nm
D below which Neel tilts, frozen profile: 0.059 mJ/m^2
thermal energy: 25.9 meV
rms thermal helicity angle, uniform rotation only: 7.3 degrees
atomic spacing used for estimate: 0.25 nm
atomic discreteness (spacing/wall length)^2/12: 0.020 percent
all tests passed
```
